Inverse band mass from a projected Sternheimer equation, tested in a cosine potential

**Form of the answer**

Let E(k) be the energy of one band, with k an inverse length. Its second derivative E'' has the dimension energy × length², and so has ħ²/m0, where m0 is the bare electron mass. The inverse mass must therefore have the form

m0/m* = E''/(ħ²/m0) = 1 + (a pure number set by the potential),

since E'' = ħ²/m0 without a potential. For V(x) = V0 cos(Gx), with period a and G = 2π/a, the available energies are V0 and

E_B = ħ²(G/2)²/2m0.

At a given multiple of G the pure number can depend on V0/E_B and on the band, and on nothing else.

Symmetry fixes where the curvature is the leading term. A real potential gives E(−k) = E(k), and periodicity in k gives E(k+G) = E(k). Hence E(G/2+κ) = E(−G/2−κ) = E(G/2−κ). A smooth band is even about the zone boundary, so its slope vanishes there and its expansion begins with E''κ²/2.

The name mass refers to motion in a weak force f within one band. The velocity is v = E'/ħ and ħ dk/dt = f, so dv/dt = (E''/ħ²)f. This defines 1/m* = E''/ħ², which may be negative.

**Derivation**

Write the Bloch function as exp(ikx)u(x), with u periodic and <u|u> = 1 over one cell. Moving the phase factor through p = −iħ d/dx replaces p by p+ħk:

H u = E u, H = (p+ħk)²/2m0 + V(x).

The potential is local and does not depend on k. The derivatives of H at fixed x are

w = ∂H/∂k = ħ(p+ħk)/m0, ∂²H/∂k² = ħ²/m0.

The band must be nondegenerate at the chosen k. In a finite basis this makes E and u smooth there. To see it, call the orbital at that point u0 and solve (H−E)u = 0 together with <u0|u> = 1. The linearized homogeneous problem for changes d and e of u and E is

(H−E)d − e u0 = 0, <u0|d> = 0.

The overlap of the first equation with u0 gives e = 0. Then (H−E)d = 0, so d is a multiple of u0, and the second equation makes it zero. The linearized problem is invertible, and the implicit function theorem supplies the derivatives.

Now differentiate H u = E u:

(H−E)u' + (w−E')u = 0.

The overlap with u removes the first term, because <u|(H−E) = 0. What remains is

E' = <u|w|u>.

Differentiate this once more. The operator contributes ħ²/m0, and the two orbitals contribute complex conjugate terms:

E'' = ħ²/m0 + 2Re<u|w|u'>.

Normalization requires <u|u'> + <u'|u> = 0, so <u|u'> = iA with A real. Split u' = x + iAu with <u|x> = 0. The second part contributes 2Re(iA E') = 0, so the phase convention has no effect on the mass.

Let Q = 1 − |u><u|. Since (H−E)u = 0, the differentiated equation becomes

Q(H−E)Q x = −Q w u, <u|x> = 0,

and the inverse mass is

m0/m* = 1 + 2Re<u|w|x>/(ħ²/m0).

On the space orthogonal to u, the operator has eigenvalues E_m−E. None is zero for a nondegenerate band, so x is unique. It is the orbital derivative taken with <u0|u> held at one.

The projection on the right side is needed for a solution to exist. The component of −w u along u is −E', and no vector (H−E)x has such a component. Without the projection the smallest possible residual is |E'|.

**The sum over states**

For target band n, expand x = Σ c_m u_m over m ≠ n. The overlap of the Sternheimer equation with u_m gives

(E_m−E_n)c_m = −<m|w|n>,
c_m = <m|w|n>/(E_n−E_m).

Inserting this into E'' gives

E'' = ħ²/m0 + 2Σ |<m|w|n>|²/(E_n−E_m).

States below the target make the curvature more positive, and states above make it more negative. To be exact the sum needs all other states of the basis, whereas the Sternheimer equation contains their combined effect in one vector. How many states matter in practice depends on the potential; for the single cosine used below, the sum for the second band at the zone boundary is within 2 × 10⁻⁹ of its full value once the first and third bands are included.

**Scheme**

In plane waves exp(inGx) the periodic orbital has coefficients c_n. The basis functions do not depend on k, so no basis derivative arises. The operator w is diagonal:

w_n = (ħ²/m0)(k+nG).

The kinetic energy is diagonal too, and the potential is applied on a real-space grid between two Fourier transforms.

Input: k, target energy E, normalized orbital u, residual limit tol

  slope = <u|w u>
  b = −(w u − slope·u)
  v1 = b/|b|
  for j = 1, 2, ...
    z = Q(H−E)Q vj
    append z to the list of images Z
    find y that minimizes |b − Z y|
    x = Q(v1 y1 + ... + vj yj)
    r = |b − Q(H−E)Q x|/|b|
    if r < tol, stop
    orthogonalize z twice against v1 ... vj
    normalize it to obtain v(j+1)
  return m0/m* = 1 + 2Re<u|w x>/(ħ²/m0)

If |b| = 0, then x = 0 and the loop is skipped. For an upper band, E_m−E has both signs. The step length of plain conjugate gradients divides by <d|(H−E)|d> for a search direction d, and this can vanish. Minimizing the residual avoids that division.

With N plane waves and J steps, the transforms cost of order J N log N. Orthogonalization costs J²N, and the stored vectors take of order JN numbers. The least-squares factorization should be updated at each step; rebuilding it each time raises its cost to order J³N. Dense diagonalization for the full sum costs of order N³ and stores N² numbers. The Sternheimer scheme gains when J is much smaller than N and the target orbital is already known.

In three dimensions, solve for one vector x_β per Cartesian direction. Differentiating E_α = <u|w_α|u> with respect to k_β gives, by the same steps,

∂²E/∂k_α∂k_β = (ħ²/m0)δ_αβ + 2Re<u|w_α|x_β>.

A nonlocal pseudopotential becomes k-dependent when the phase factor is moved through it. Its first derivative must be added to w, and the expectation value of its second derivative to ħ²/m0. In a band calculation with a fixed ground-state density, k labels the orbitals and does not perturb the density, so no self-consistent response enters.

**A limit near the zone boundary**

Put k = G/2+κ and keep the waves n = 0 and n = −1. Their kinetic energies are (ħ²/2m0)(κ±G/2)². Expanding the squares gives

E_B + ħ²κ²/2m0 ± sκ, s = ħ²G/2m0.

The cosine couples the two waves by V0/2. Diagonalizing the 2×2 matrix gives

E± = E_B + ħ²κ²/2m0 ± R, R = √(s²κ²+V0²/4).

At κ = 0 the gap is E_g = V0. Differentiating R twice,

R' = s²κ/R,
R'' = s²/R − s⁴κ²/R³ = s²(V0²/4)/R³.

At κ = 0 this is R'' = 2s²/E_g. Since s² = ħ⁴G²/4m0² and E_B = ħ²G²/8m0, division by ħ²/m0 gives

m0/m* = 1 ± 4E_B/E_g.

The upper sign belongs to the upper band. A small gap gives a light mass, but the parabolic range shrinks with it: R departs from its quadratic form when |κ| becomes comparable to E_g/2s. At zero gap the bands cross linearly and a single-band mass no longer exists.

**A limit at the zone centre**

For the lowest band near k = 0 and a weak potential, second-order perturbation theory couples n = 0 to n = ±1. The energy denominators are −(ħ²/2m0)(G²±2kG) = −4E_B(1±t), with t = 2k/G. Therefore

E ≈ ħ²k²/2m0 − (V0²/16E_B)[1/(1+t) + 1/(1−t)].

The bracket is 2/(1−t²) = 2 + 2t² + ..., and the second k-derivative of 2t² is 16/G². Hence E'' = ħ²/m0 − V0²/(E_B G²). With ħ²G²/m0 = 8E_B,

m0/m* ≈ 1 − V0²/(8E_B²).

The mass is slightly above m0, because all coupled states lie above the target.

**Worked example: the band edge**

Take a = 0.28 nm and V0 = 1.40 eV. Then G = 22.44 nm⁻¹, ħ²/m0 = 0.07620 eV nm² and E_B = 4.796 eV. The target is the bottom of the second band at k = G/2. With 17 plane waves the two edge energies are 4.0838 and 5.4833 eV, so E_g = 1.3995 eV.

These energies have an independent check. With z = Gx/2, the Schrödinger equation becomes

d²ψ/dz² + [E/E_B − 2q cos(2z)]ψ = 0, q = V0/2E_B = 0.146.

This is Mathieu's equation. At the zone boundary ψ changes sign over one period. The cosine-like solution, concentrated where V is high, is the upper edge; the sine-like one is the lower edge. Their first characteristic values, times E_B, agree with the two energies within 10⁻⁸ eV.

The Sternheimer solution and the complete sum both give m0/m* = 14.7258. The parts are

bare electron: 1
lowest band: 13.7265
all higher bands: −0.0007.

Thus

m* = m0/14.7258 = 0.0679 m0 = 6.19 × 10⁻³² kg.

The two-wave limit gives 1 + 4 × 4.7963/1.3995 = 14.708, lower by 0.12% of the full value. For the lower band it gives 1 − 13.708 = −12.708, against −12.727 from the full solution. The negative sign means that an electron at the top of that band accelerates against the force.

**Worked example: a point with nonzero slope**

At k = 0.45G, κ = −0.05G = −1.122 nm⁻¹. With s = 0.0762 × 22.44/2 = 0.855 eV nm, R = √(0.9593²+0.7000²) = 1.1875 eV. The two-wave slope is

E' = 0.0762 × (−1.122) + 0.855² × (−1.122)/1.1875 = −0.776 eV nm,

and the two-wave inverse mass is

m0/m* = 1 + 0.855² × 0.700²/(1.1875³ × 0.0762) = 3.81.

The full calculation gives −0.777 eV nm and 3.805. Omitting the slope term from the right side leaves a least residual of 0.777 eV nm, equal to |E'| as derived.

The Sternheimer equation and the sum were compared in 12 cases: the first three bands at 0.10G, 0.25G and 0.40G, the first two at the edge, and the second at 0.45G. Relative to the larger of 1 and |m0/m*|, the largest difference is 8 × 10⁻¹⁴. Both roads share one basis, so this tests the solver and not the basis. Enlarging the basis to 33 waves changes the edge value of m0/m* by less than 10⁻⁸. Finite differences of the energy agree within 2 × 10⁻⁷ on the same relative scale.

**Reading the convergence**

At the edge the first step leaves a relative residual of 0.74 and gives m0/m* = 7.49, about half the final value. The weak outer waves explain this. To first order, u and the lower edge state each contain outer waves, n = 1 and −2, with amplitude −ε relative to the neighbouring inner wave, where

ε = (V0/2)/(9E_B−E_B) = V0/16E_B.

In units of its value on the inner waves, w is three times larger on the outer ones. So b is the lower edge state plus an outer part of relative size 3ε−ε = 2ε. The operator multiplies the first part by −E_g ≈ −V0 and the second by about 8E_B, which gives 2ε × 8E_B = V0. The two parts of the image are therefore equally large, although b lies almost wholly along the first.

The best multiple of this image leaves a residual of about 1/√2 = 0.71 and supplies half of the lower-state response. The estimate is 1 + 13.7/2 = 7.9, close to the observed 7.49. A second vector separates the two parts: the residual falls to 0.019 and the result becomes 14.721. After three steps it is 14.7258.

The run stops at seven steps with a residual of 5 × 10⁻¹³. At the edge, the reflection x → −x exchanges the waves n and −1−n. Apart from a tiny effect of the unpaired wave n = 8, u is even and b is odd under this exchange. The 17 waves form eight pairs, each with one odd combination, and one unpaired wave, so the relevant space has about eight dimensions. Its size is not what ends the run. Without rounding the residual is already 8 × 10⁻¹³ after six steps, with 17, 33 and 129 waves alike; the seventh step here only removes rounding error. A single cosine couples only neighbouring waves, so the weight of b on the outer waves falls off very rapidly, and in exact arithmetic added waves hardly enter. In double precision they do. The Fourier transforms put rounding noise into every wave, and the large kinetic energies of the outer waves amplify it: a residual of 10⁻¹¹ takes roughly 8, 13 and 24 steps with 33, 65 and 129 waves, against six when the tridiagonal matrix is applied directly. This example therefore does not show how J grows for a potential with many strong Fourier components. Short waves widen the spectrum of H−E. A positive preconditioner that damps them reduces the imbalance just found, but need not remove it. If it scales the outer waves by p relative to the inner ones, the outer part of relative size 2ε becomes (3p−1)ε, because the lower edge state needs its own outer amplitude −ε. Dividing each wave by |k+nG| (p = 1/3) lowers the first residual from 0.74 to 0.06, dividing by the kinetic energy (p = 1/9) lowers it only to 0.27, and damping with p = 0.02 leaves 0.38. No preconditioner was used for the step counts above.

**A stationary estimate and its limit**

For a trial x orthogonal to u, define

F[x] = ħ²/m0 + 2<x|H−E|x> + 4Re<x|w|u>.

At the solution, <x|H−E|x> = −<x|w|u>, so F = E''. Add an error d, also orthogonal to u:

F[x+d] − F[x] = 4Re<d|(H−E)x+w u> + 2<d|H−E|d>.

The Sternheimer equation removes the first term. The error is quadratic in d, while the ordinary formula has the linear error 2Re<d|w|u>. For the lowest band the quadratic term is positive and F is an upper bound on E''. For an upper band it has no fixed sign: the first two solver steps give 11.04 and 14.7259, one below and one above the converged 14.7258.

Quadratic does not mean smaller at every error size. A deliberate 1% error in x, containing short waves, changes the ordinary m0/m* by −0.037 and the stationary one by +0.070. The solution has norm 0.611 nm, so |d| = 0.0061 nm. From 2|d|²K/(ħ²/m0) = 0.070, the mean K of H−E in d is about 71 eV. This large kinetic energy outweighs the small |d|². With d ten times smaller, the errors are −0.0037 and +0.0007, and the stationary form is better.

**Stability and failure modes**

A near-degeneracy makes some E_m−E small. The condition number of the projected operator then grows, and so does x if w couples the two states. At a degeneracy the whole group of states must be projected out and treated as a matrix problem.

If rounding leaves a real component c of u in x, the linear formula acquires the error 2cE' in E''. This vanishes at a band edge but not elsewhere, so x is projected again before use. The orbital also needs tighter convergence than its energy: an error in u enters the right side at first order, but the energy at second order.

Energy differences avoid the linear solve but amplify noise. In the five-point formula with spacing h, energy errors up to η can change E'' by as much as (1+16+30+16+1)η/12h² = 5.3η/h². Reducing h lowers the truncation error and raises this one.

**The model beside a real semiconductor**

The parameters lie in the regime of GaAs, which has a direct gap of roughly 1.4 eV and an electron mass of roughly 0.07 m0. The period is about half its cubic cell edge. Since period and amplitude were chosen for this regime, the similar mass is no prediction. The assumption that fails most strongly is one-dimensionality: with V depending on x alone, motion across x keeps the mass m0. The density-of-states mass is then (0.0679)^(1/3) m0 = 0.41 m0, six times the longitudinal mass, whereas the GaAs conduction edge is nearly isotropic. This value counts the second band alone. Transverse kinetic energy lifts states of the lowest band through the gap, so in three dimensions the model has no gap at all; at k_BT above the edge, for 300 K, the lowest band supplies about 50 times more states than the second. The model can illustrate a longitudinal mass, but not carrier statistics.

Away from the edge two masses must be told apart: the curvature mass defined above, which gives the acceleration of one electron along κ, and the momentum mass ħκ/v, which relates velocity to wave vector and, taken at k_F, gives the inertia per electron of an isotropic gas at zero temperature. Consider first the momentum mass, which tends to m* as κ → 0. At an energy k_BT = 0.0259 eV above the edge, for 300 K, it is 0.0701 m0, or 3% above m*. The curvature mass ħ²/E'' changes about three times faster and is 0.0746 m0 there, 10% above m*. For 10¹⁸ electrons per cm³ in an isotropic band with this dispersion, k_F = (3π²n)^(1/3) = 0.309 nm⁻¹. The zero-temperature Fermi energy is 0.052 eV; at 300 K the chemical potential for this density is lower, 0.037 eV or about 1.4 k_BT. At k_F the momentum mass is 0.0723 m0, or 6% higher, and the curvature mass is 0.0818 m0, or 20% higher. At 300 K the thermal spread raises the inertia per electron of the gas further, to 0.0752 m0 (11% higher) at this density and 0.0733 m0 (8% higher) in the dilute limit. Raising V0 by 0.1 eV at fixed period, roughly the gap change on cooling from room temperature, gives m* = 0.0724 m0, 7% higher.

Spin-orbit coupling splits a p-like valence edge by Δ, taken as roughly 0.3 eV. Along z the conduction state couples to the orbital Z. The operator (2Δ/3)L·S/ħ² joins Z, spin up, to the orbital with L_z = ħ, spin down. In the order (L_z = ħ, Z) its matrix is

(Δ/3) [[−1, √2], [√2, 0]].

The eigenvalues are Δ/3 and −2Δ/3, and Z has weights 2/3 and 1/3 in them. At fixed gap the lower-band term is multiplied by 2/3 + (1/3)E_g/(E_g+Δ) = 0.941. This gives m* = 0.0719 m0, 6% higher.

A strong field F mixes the two bands. Near the boundary their separation is √(E_g²+4s²κ²), with dκ/dt = eF/ħ. Continuing κ to iτ, up to the point where the separation vanishes, gives the exponent

(2/eF)∫√(E_g²−4s²τ²)dτ = πE_g²/(4seF),

with τ from 0 to E_g/2s; the integral is a quarter of an ellipse. The Landau–Zener result for a linear crossing has unit prefactor, so P = exp[−πE_g²/(4seF)] per passage. Direct propagation from k = 0 to k = G gives P = 0.0500 at 6 MV/cm and 0.1357 at 9 MV/cm, against 0.0498 and 0.1354 from the formula; a sweep from 0.1G to 0.9G gives 0.0498 and 0.1354, so the last digit depends on the endpoints. These fields serve only to test the formula: they lie far above the breakdown field of GaAs, roughly 0.4 MV/cm. At 0.4 MV/cm the exponent is 45 and P is about 3 × 10⁻²⁰. In this model, interband transfer at that field is negligible, but the edge mass fails for another reason. Without scattering, an electron starting at the edge reaches κ = E_g/2s = 0.82 nm⁻¹ in about 14 fs, 0.32 eV above the edge, where the momentum mass is 0.093 m0 and the curvature mass 0.17 m0. In real GaAs, transfer to higher valleys and impact ionization, both absent from the model, set further limits.

Phonon dressing and many-body corrections beyond the chosen potential are left out and not sized. The numerical output lists the values at higher precision.

Values computed for the example and the checks

```
period a = 0.28 nm, amplitude V0 = 1.40 eV
G = 22.4399 1/nm, edge k = 11.2200 1/nm
hbar^2/m0 = 0.076200 eV nm^2
E_B = 4.7963 eV, Mathieu q = 0.14595
plane waves: 17
lower edge energy = 4.08376 eV
upper edge energy = 5.48330 eV
gap = 1.39953 eV
EDGE, second band: step, relative residual, m0/m* linear, stationary
   1  7.4e-01  7.4933220  11.0415095
   2  1.9e-02  14.7209104  14.7258596
   3  1.2e-04  14.7257982  14.7257983
   4  3.6e-07  14.7257983  14.7257983
   7  4.5e-13  14.7257983  14.7257983
norm of orbital derivative = 0.61129 nm
m0/m* Sternheimer = 14.7257983
m0/m* complete sum = 14.7257983
m0/m* energy differences = 14.725796
part from lowest band = 13.726526
part from all higher bands = -0.000728
two-wave estimate of m0/m* = 14.70828
E'' = 1.122101 eV nm^2
m* = 0.067908 m0 = 6.1860e-32 kg
lowest band at edge: m0/m* = -12.72713
k = 0.45 G, second band: slope E' = -0.77677 eV nm
  m0/m* Sternheimer = 3.8054623
  m0/m* sum = 3.8054623
  residual without slope term = 0.77677 eV nm
largest relative gap to sum, 12 cases = 7.6e-14
largest relative gap to differences = 1.9e-07
largest orbital-derivative gap = 2.3e-07 nm
1% error in x: m0/m* error linear = -3.65e-02
1% error in x: m0/m* error stationary = 7.01e-02
NEGLECTED EFFECTS (mass = hbar kappa/velocity off the edge)
kT at 300 K = 0.02585 eV, kappa = 0.2164 1/nm
  mass there = 0.07008 m0
density 1e+18 cm^-3: k_F = 0.3094 1/nm
  Fermi energy = 0.0520 eV
  mass there = 0.07226 m0
V0 larger by 0.1 eV: m* = 0.07239 m0
spin-orbit splitting 0.3 eV: m* = 0.07185 m0
transverse mass m0: density-of-states mass = 0.4080 m0
sweep at 6 MV/cm: P = 0.05002, law 0.04984
sweep at 9 MV/cm: P = 0.13565, law 0.13544
at 0.4 MV/cm: exponent = 44.98, P = 2.9e-20
```
